# Perturbative triples corrections along the dissociation of hydrogen fluoride: a program that tests the result

```python
# Hydrogen fluoride, 6-31G, RHF reference, F 1s frozen (8 electrons in 10 orbitals).
# Result under test: FCI and CCSD rise monotonically on stretching, CCSD(T) has an
# unphysical maximum and drops below FCI, CR-CC(2,3) follows FCI; the growth of (T)
# comes mainly from the amplitude t_s = t(sigma sigma -> sigma* sigma*), less from
# the shrinking (but finite) orbital-energy denominators.
# Symbols: T=T1+T2, Hbar=exp(-T) H exp(T), Phi=RHF determinant, mu=triple excitation,
#  W=<mu|H T2|Phi>, V=<mu|H T1|Phi>, D=sum eps(occ)-sum eps(vir), E4=sum W^2/D,
#  E5=sum V W/D, E(T)=E4+E5, N=sum W^2, Deff=N/|E4|, M=<mu|Hbar|Phi>,
#  L=<Phi|(1+Lambda)Hbar|mu>, CR-D=Ecc+sum L M/(Ecc-<mu|Hbar|mu>), CR-A=Ecc+sum L M/D.
# PySCF supplies amplitudes, (T), FCI and the action of H on a vector; T, exp(T) and
# Hbar are built here on the determinant space, vectors stored as C[alpha string, beta string].
import numpy as np
from scipy import constants
from pyscf import gto, scf, cc, fci, symm, lib
from pyscf.fci import cistring, direct_spin1, direct_spin0_symm, spin_op

lib.num_threads(1)
KCAL = constants.value('Hartree energy') * constants.N_A / (1000 * constants.calorie)
NO, NV = 4, 6
NORB, NEL, NP = NO + NV, (NO, NO), NO * NV
strings = [int(s) for s in cistring.make_strings(range(NORB), NO)]
NS = len(strings)
address = {s: n for n, s in enumerate(strings)}
OCC = np.array([[(s >> p) & 1 for p in range(NORB)] for s in strings], float)
src, tgt, sgn = [], [], []
for i in range(NO):
    for a in range(NO, NORB):
        ok = [n for n in range(NS) if OCC[n, i] == 1 and OCC[n, a] == 0]
        src.append(np.array(ok))
        tgt.append(np.array([address[strings[n] ^ (1 << i) ^ (1 << a)] for n in ok]))
        sgn.append(np.array([(-1.0) ** int(OCC[n, i + 1:a].sum()) for n in ok]))
assert all(s[0] == 0 for s in src)
ref_tgt = np.array([t[0] for t in tgt])
ref_sgn = np.array([s[0] for s in sgn])
string_rank = OCC[:, NO:].sum(1).astype(int)
RANK = string_rank[:, None] + string_rank[None, :]
TRIP, SD = RANK == 3, (RANK == 1) | (RANK == 2)
PHI = np.zeros((NS, NS)); PHI[0, 0] = 1.0
KS = 1 * NV + 0   # pair index of 3sigma -> 4sigma (orbitals sorted by irrep, energy)

def apply_T(t1, t2m, C, dagger=False):
    fr, to = (tgt, src) if dagger else (src, tgt)
    X = np.zeros((NP, NS, NS))
    for k in range(NP):
        X[k][to[k]] = sgn[k][:, None] * C[fr[k]]
        X[k][:, to[k]] += C[:, fr[k]] * sgn[k]
    Y = (0.5 * t2m @ X.reshape(NP, -1) + t1[:, None] * C.ravel()).reshape(NP, NS, NS)
    out = np.zeros((NS, NS))
    for k in range(NP):
        out[to[k]] += sgn[k][:, None] * Y[k][fr[k]]
        out[:, to[k]] += Y[k][:, fr[k]] * sgn[k]
    return out

def exp_T(t1, t2m, C, sign, order, dagger=False):
    total, term = C.copy(), C
    for n in range(1, order + 1):
        term = apply_T(t1, t2m, term, dagger) * (sign / n)
        total += term
    return total

def hbar_diagonal(h1, g, ecore, t1, t2):
    kap = np.zeros((NORB, NORB)); kap[NO:, :NO] = t1.T
    X, Y = np.eye(NORB) - kap, np.eye(NORB) + kap
    ht = X @ h1 @ Y
    gt = np.einsum('rp,qs,tv,wu,pqvw->rstu', X, Y, X, Y, g, optimize=True)
    J, K = np.einsum('ppqq->pq', gt), np.einsum('pqqp->pq', gt)
    e1 = OCC @ np.diag(ht) + 0.5 * np.einsum('Ip,pq,Iq->I', OCC, J - K, OCC)
    diag = ecore + e1[:, None] + e1[None, :] + OCC @ J @ OCC.T
    v, t = g[:NO, NO:, :NO, NO:], t2.transpose(0, 2, 1, 3)
    wab = (v * t).reshape(NP, NP)
    waa = ((v - v.transpose(0, 3, 2, 1)) * (t - t.transpose(0, 3, 2, 1))).reshape(NP, NP)
    def piece(o, u):
        P = (o[:, :, None] * u[:, None, :]).reshape(NS, NP)
        same = 0.25 * np.einsum('Ik,Ik->I', P @ waa, P)
        return same[:, None] + same[None, :] + P @ wab @ P.T
    o, p = OCC[:, :NO], OCC[:, NO:]
    return diag + piece(o, 1 - p) - piece(1 - o, p)

def mp_denominator(eps):
    e = OCC @ eps - OCC[0] @ eps
    return -(e[:, None] + e[None, :])[TRIP]

seen = {}
def point(R, full):
    mol = gto.M(atom=f'F 0 0 0; H 0 0 {R}', basis='6-31g', symmetry='C2v', verbose=0)
    near = seen[min(seen, key=lambda x: abs(x - R))] if seen else None
    mf = scf.RHF(mol)
    mf.chkfile = None; mf.conv_tol = 1e-11; mf.max_cycle = 200
    mf.irrep_nelec = {'A1': 6, 'B1': 2, 'B2': 2}
    mf.kernel(dm0=near['dm'] if near else None)
    assert mf.converged and np.allclose(mf.mo_occ, [2] * 5 + [0] * 6)
    mo = np.asarray(mf.mo_coeff)
    sym = np.asarray(symm.label_orb_symm(mol, mol.irrep_id, mol.symm_orb, mo))
    order = np.lexsort((mf.mo_energy, sym, mf.mo_occ == 0))
    mo, sym = np.array(mo[:, order]), sym[order]
    if near:
        mo *= np.where(np.einsum('pi,pq,qi->i', near['mo'], mf.get_ovlp(), mo) < 0, -1.0, 1.0)
    mycc = cc.CCSD(mf, frozen=1, mo_coeff=mo)
    mycc.incore_complete = True; mycc.async_io = False; mycc.max_cycle = 300
    mycc.conv_tol = 1e-9; mycc.conv_tol_normt = 1e-7 if full else 1e-6
    eris = mycc.ao2mo()
    r = dict(dm=np.asarray(mf.make_rdm1()), mo=mo, hf=mf.e_tot)
    if full:
        act, dmc, hc = mo[:, 1:], 2 * np.outer(mo[:, 0], mo[:, 0]), mf.get_hcore()
        ao = mol.intor('int2e')
        vc = np.einsum('pqrs,rs->pq', ao, dmc) - 0.5 * np.einsum('prsq,rs->pq', ao, dmc)
        ecore = mol.energy_nuc() + np.sum(dmc * (hc + 0.5 * vc))
        h1 = act.T @ (hc + vc) @ act
        g = np.einsum('pqrs,pi,qj,rk,sl->ijkl', ao, act, act, act, act, optimize=True)
        g = np.ascontiguousarray(g)
        cis = direct_spin0_symm.FCI(mol)
        cis.wfnsym = 'A1'; cis.conv_tol = 1e-10; cis.max_cycle = 200
        efci, psi = cis.kernel(h1, g, NORB, NEL, orbsym=sym[1:], ecore=ecore)
        psi = np.asarray(psi).reshape(NS, NS)
        g1 = ref_sgn * psi[ref_tgt, 0] / psi[0, 0]
        g2 = np.outer(ref_sgn, ref_sgn) * psi[np.ix_(ref_tgt, ref_tgt)] / psi[0, 0] - np.outer(g1, g1)
        guess = (g1.reshape(NO, NV),
                 np.ascontiguousarray(g2.reshape(NO, NV, NO, NV).transpose(0, 2, 1, 3)))
    else:
        guess = (near['t1'].copy(), near['t2'].copy())
    mycc.kernel(guess[0], guess[1], eris)
    assert mycc.converged
    t1, t2, ecc = mycc.t1.copy(), mycc.t2.copy(), mycc.e_tot
    et = mycc.ccsd_t(eris=eris)
    r.update(t1=t1, t2=t2, cc=ecc, et=et, ccT=ecc + et)
    seen[R] = r
    if not full:
        return r
    l1, l2 = mycc.solve_lambda(eris=eris)
    h2 = direct_spin1.absorb_h1e(h1, g, NORB, NEL, 0.5)
    H = lambda C: np.asarray(direct_spin1.contract_2e(h2, C, NORB, NEL)).reshape(NS, NS) + ecore * C
    assert np.linalg.norm(H(psi) - efci * psi) < 1e-4
    a, b = t1.ravel(), t2.transpose(0, 2, 1, 3).reshape(NP, NP)
    lb = l2.transpose(0, 2, 1, 3).reshape(NP, NP)
    M = exp_T(a, b, H(exp_T(a, b, PHI, 1, 5)), -1, 3)      # exact through rank 3
    left = PHI + apply_T(l1.ravel(), lb, PHI)
    L = exp_T(a, b, H(exp_T(a, b, left, -1, 2, True)), 1, 4, True)
    assert abs(M[0, 0] - ecc) < 1e-7 and abs(M[SD]).max() < 1e-5
    assert abs(L[0, 0] - ecc) < 1e-5 and abs((L - ecc * left)[SD]).max() < 1e-5
    diag = hbar_diagonal(h1, g, ecore, t1, t2)
    assert abs(diag[0, 0] - ecc) < 1e-7
    eps = np.array(eris.mo_energy)
    D, DEN = mp_denominator(eps), ecc - diag[TRIP]
    b0 = b.copy(); b0[KS, KS] = 0
    W = H(apply_T(0 * a, b, PHI))[TRIP]
    W0 = H(apply_T(0 * a, b0, PHI))[TRIP]
    V = H(apply_T(a, 0 * b, PHI))[TRIP]
    e4, e5 = np.sum(W * W / D), np.sum(V * W / D)
    assert abs(e4 + e5 - et) < 1e-6
    on = abs(W) > 1e-8
    contrib = np.zeros((NS, NS)); contrib[TRIP] = L[TRIP] * M[TRIP] / DEN
    r.update(fci=efci, psi=psi, H=H, a=a, b=b, M=M, diag=diag, contrib=contrib, eps=eps,
             crD=ecc + contrib.sum(), crA=ecc + np.sum(L[TRIP] * M[TRIP] / D),
             e4=e4, e5=e5, N=np.sum(W * W), Deff=np.sum(W * W) / abs(e4), W=W, V=V,
             e40=np.sum(W0 * W0 / D), et0=np.sum((W0 + V) * W0 / D), ts=b[KS, KS],
             ls=lb[KS, KS], t1s=abs(a[KS]), tmax=abs(b).max(), gap=eps[NO] - eps[1],
             dmin=abs(D[on]).min(), dminEN=abs(DEN[on]).min(), c0=abs(psi[0, 0]))
    return r

grid = [0.9, 1.4, 1.9, 2.3, 2.8, 3.5]
res = {R: point(R, True) for R in grid}
top = int(np.argmax([res[R]['ccT'] for R in grid]))
assert 0 < top < len(grid) - 1
trio = grid[top - 1:top + 2]
for _ in range(5):
    c2, c1, _c = np.polyfit(np.array(trio) - 2.0, [seen[x]['ccT'] for x in trio], 2)
    assert c2 < 0
    x = float(2.0 - c1 / (2 * c2))
    if min(abs(x - y) for y in trio) < 5e-3:
        break
    point(x, False)
    trio = sorted(trio + [x], key=lambda y: -seen[y]['ccT'])[:3]
RH, step = round(x, 2), 0.05
res[RH] = hump = point(RH, True)
lo, hi = point(round(RH - step, 2), False), point(round(RH + step, 2), False)
assert hump['ccT'] > lo['ccT'] and hump['ccT'] > hi['ccT']
slope_cc, slope_t = (hi['cc'] - lo['cc']) / (2 * step), (hi['et'] - lo['et']) / (2 * step)
assert slope_cc > 0 and abs(slope_cc + slope_t) < 0.15 * slope_cc

# exact moment expansion and explicit diagonal elements of Hbar at the hump
a, b, H = hump['a'], hump['b'], hump['H']
Mfull = exp_T(a, b, H(exp_T(a, b, PHI, 1, 8)), -1, 8)
bra = exp_T(a, b, hump['psi'], 1, 8, True)
assert abs(Mfull[RANK > 6]).max() < 1e-9 and abs((Mfull - hump['M'])[TRIP]).max() < 1e-9
byrank = [np.sum((bra * Mfull)[RANK == n]) / bra[0, 0] for n in range(3, 7)]
assert abs(sum(byrank) - (hump['fci'] - hump['cc'])) < 1e-5
flat = abs(hump['contrib'])
best = np.argsort(-flat.ravel())
worst = 0.0
for I, Jx in [divmod(int(best[0]), NS), divmod(int(best[7]), NS), (int(np.argmax(flat[:, 0])), 0)]:
    mu = np.zeros((NS, NS)); mu[I, Jx] = 1.0
    assert RANK[I, Jx] == 3
    explicit = np.sum(exp_T(a, b, mu, -1, 3, True) * H(exp_T(a, b, mu, 1, 2)))
    worst = max(worst, abs(explicit - hump['diag'][I, Jx]))
assert worst < 1e-8

Rs = sorted(res)
col = lambda key: np.array([res[R][key] for R in Rs])
first, last = res[Rs[0]], res[Rs[-1]]
D0 = mp_denominator(first['eps'])
for R in Rs:
    res[R]['etF'] = np.sum((res[R]['W'] + res[R]['V']) * res[R]['W'] / D0)
assert abs(spin_op.spin_square0(last['psi'], NORB, NEL)[0]) < 1e-6
assert np.all(np.diff(col('fci')) > 0) and np.all(np.diff(col('cc')) > 0)
assert last['ccT'] < hump['ccT'] and last['ccT'] - last['fci'] < -0.010
assert abs(col('crD') - col('fci')).max() < 0.003 and last['crD'] > hump['crD']
assert np.all(np.diff(abs(col('ts'))) > 0) and np.all(np.diff(col('gap')) < 0)
assert abs(abs(last['ts']) - last['tmax']) < 1e-12
assert abs(last['ls']) < 0.55 and abs(last['ls']) < abs(last['ts'])
assert 0.3 < last['dmin'] < first['dmin']
fN, fD = last['N'] / first['N'], first['Deff'] / last['Deff']
assert fN > fD > 1
assert abs(last['e40']) < 0.5 * abs(last['e4']) and abs(first['e40']) > 0.5 * abs(first['e4'])
change = lambda key: (last['cc'] + last[key]) - (hump['cc'] + hump[key])
assert change('et0') > 0 and abs(last['etF']) < abs(last['et'])

def table(title, keys, heads, fmt, scale=1.0, minus=None):
    print(title)
    print('R/A   ' + ' '.join(f'{h:>11}' for h in heads))
    for R in Rs:
        z = res[R][minus] if minus else 0.0
        print(f'{R:4.2f}  ' + ' '.join(f'{(res[R][k] - z) * scale:11.{fmt}f}' for k in keys))

print(f'determinants {NS * NS}, triples {int(TRIP.sum())}; 1 Eh = {KCAL:.3f} kcal/mol')
table('total energies / Eh', ['hf', 'cc', 'ccT', 'crD', 'fci'],
      ['RHF', 'CCSD', 'CCSD(T)', 'CR-D', 'FCI'], 6)
table('errors against FCI / mEh', ['cc', 'ccT', 'crA', 'crD'],
      ['CCSD', 'CCSD(T)', 'CR-A', 'CR-D'], 3, 1e3, 'fci')
table('amplitudes (no unit), gap and denominators / Eh',
      ['c0', 't1s', 'ts', 'ls', 'gap', 'dmin', 'dminEN', 'Deff'],
      ['|c0| FCI', '|t1_s|', 't_s', 'lambda_s', 'gap', 'min|D|', 'min|D_EN|', 'Deff'], 4)
table('(T) analysis / mEh (N in 1e-3 Eh^2)', ['N', 'e4', 'e5', 'et', 'e40', 'et0', 'etF'],
      ['N', 'E4', 'E5', 'E(T)', 'E4 no t_s', '(T) no t_s', '(T) frozenD'], 3, 1e3)
print(f'hump R = {RH:.2f} A, E[CCSD(T)] = {hump["ccT"]:.6f} Eh')
print(f'slopes at hump / mEh per A: CCSD {slope_cc * 1e3:.2f}, (T) {slope_t * 1e3:.2f}')
print(f'false barrier, hump minus 3.5 A: {-change("et") * 1e3:.3f} mEh = {-change("et") * KCAL:.2f} kcal/mol')
print('E(3.5 A)-E(hump) / mEh: ' + ', '.join(
    f'{n} {(last[k] - hump[k]) * 1e3:.3f}' for n, k in [('FCI', 'fci'), ('CCSD', 'cc'), ('CR-D', 'crD')]))
print(f'same / mEh: CCSD+(T) no t_s {change("et0") * 1e3:.3f}, frozen D {change("etF") * 1e3:.3f}')
for name, key in [('CCSD', 'cc'), ('CCSD(T)', 'ccT'), ('CR-A', 'crA'), ('CR-D', 'crD')]:
    npe = np.ptp(col(key) - col('fci'))
    print(f'non-parallelity {name}: {npe * 1e3:.3f} mEh = {npe * KCAL:.2f} kcal/mol')
print(f'growth 0.9 -> 3.5 A: |E4| x{last["e4"] / first["e4"]:.2f}, N x{fN:.2f}, 1/Deff x{fD:.2f}')
print(f'share of ln growth: N {np.log(fN) / np.log(fN * fD):.2f}, Deff {np.log(fD) / np.log(fN * fD):.2f}')
C2 = last['ts'] + last['t1s'] ** 2
print(f'3.5 A: C2 = {C2:.4f}, two-electron lambda = {C2 / (1 + 2 * last["t1s"] ** 2 + C2 ** 2):.4f}')
print('exact moment terms at hump, rank 3..6 / mEh: ' + ' '.join(f'{v * 1e3:.3f}' for v in byrank))
print(f'FCI-CCSD at hump {(hump["fci"] - hump["cc"]) * 1e3:.3f} mEh, CR-D term {(hump["crD"] - hump["cc"]) * 1e3:.3f} mEh')
print(f'closed-form vs explicit Hbar diagonal, max deviation {worst:.1e} Eh')
print('PASS')
```

Printed output:

```
determinants 44100, triples 4480; 1 Eh = 627.509 kcal/mol
total energies / Eh
R/A           RHF        CCSD     CCSD(T)        CR-D         FCI
0.90   -99.982920 -100.112361 -100.112956 -100.113106 -100.113359
1.40   -99.881379 -100.040645 -100.042679 -100.043055 -100.043409
1.90   -99.763530  -99.967163  -99.974195  -99.973402  -99.973767
2.30   -99.696562  -99.943336  -99.959267  -99.952987  -99.953128
2.36   -99.688390  -99.941493  -99.959071  -99.951557  -99.951639
2.80   -99.640372  -99.934639  -99.964645  -99.946805  -99.946378
3.50   -99.595781  -99.932531  -99.976269  -99.945926  -99.944936
errors against FCI / mEh
R/A          CCSD     CCSD(T)        CR-A        CR-D
0.90        0.998       0.404       0.403       0.253
1.40        2.765       0.730       0.922       0.354
1.90        6.604      -0.428       1.869       0.365
2.30        9.792      -6.139       2.329       0.141
2.36       10.146      -7.432       2.342       0.082
2.80       11.739     -18.267       2.155      -0.428
3.50       12.406     -31.333       1.687      -0.990
amplitudes (no unit), gap and denominators / Eh
R/A      |c0| FCI      |t1_s|         t_s    lambda_s         gap      min|D|   min|D_EN|        Deff
0.90       0.9834      0.0103     -0.0371     -0.0362      0.9600      3.5791      3.2379      6.2836
1.40       0.9600      0.0472     -0.1970     -0.1829      0.6355      2.7813      2.5190      4.9697
1.90       0.8805      0.1350     -0.4442     -0.3471      0.4211      2.4338      2.2343      4.1655
2.30       0.7897      0.2196     -0.6681     -0.4196      0.3153      2.2155      2.1745      3.7805
2.36       0.7775      0.2308     -0.6991     -0.4252      0.3028      2.1876      2.1717      3.7363
2.80       0.7107      0.2936     -0.8819     -0.4441      0.2309      2.0296      2.1596      3.4893
3.50       0.6665      0.3343     -1.0224     -0.4478      0.1643      1.8943      2.1171      3.2888
(T) analysis / mEh (N in 1e-3 Eh^2)
R/A             N          E4          E5        E(T)   E4 no t_s  (T) no t_s (T) frozenD
0.90        4.508      -0.717       0.123      -0.594      -0.658      -0.545      -0.594
1.40       12.432      -2.502       0.467      -2.035      -0.969      -0.739      -1.811
1.90       36.151      -8.679       1.647      -7.032      -0.793      -0.521      -5.730
2.30       74.371     -19.672       3.741     -15.931      -0.701      -0.646     -12.313
2.36       81.107     -21.708       4.131     -17.578      -0.697      -0.693     -13.491
2.80      129.427     -37.092       7.086     -30.006      -0.729      -1.138     -22.035
3.50      177.610     -54.005      10.266     -43.739      -0.878      -1.749     -30.728
hump R = 2.36 A, E[CCSD(T)] = -99.959071 Eh
slopes at hump / mEh per A: CCSD 28.21, (T) -27.81
false barrier, hump minus 3.5 A: 17.198 mEh = 10.79 kcal/mol
E(3.5 A)-E(hump) / mEh: FCI 6.703, CCSD 8.963, CR-D 5.631
same / mEh: CCSD+(T) no t_s 7.907, frozen D -8.274
non-parallelity CCSD: 11.408 mEh = 7.16 kcal/mol
non-parallelity CCSD(T): 32.063 mEh = 20.12 kcal/mol
non-parallelity CR-A: 1.938 mEh = 1.22 kcal/mol
non-parallelity CR-D: 1.355 mEh = 0.85 kcal/mol
growth 0.9 -> 3.5 A: |E4| x75.28, N x39.40, 1/Deff x1.91
share of ln growth: N 0.85, Deff 0.15
3.5 A: C2 = -0.9106, two-electron lambda = -0.4436
exact moment terms at hump, rank 3..6 / mEh: -8.171 -1.959 -0.014 -0.002
FCI-CCSD at hump -10.146 mEh, CR-D term -10.064 mEh
closed-form vs explicit Hbar diagonal, max deviation 2.8e-14 Eh
PASS
```
